# Förster resonance in rubidium nd pairs: from C3/R³ to C6/R⁶: test program

```python
"""Forster resonance of a rubidium nd pair.
Claim: with V = C3/R^3 and pair defect D = E(p) + E(f) - 2 E(d), the level
that becomes the dd pair at infinite R is
    E = D/2 - sign(D) sqrt(D^2 + 4 V^2)/2,
so E -> -C6/R^6 with C6 = C3^2/D far away and |E| -> C3/R^3 close in.
D changes sign near nu = 3(a^2+b^2)/(2s), where nu = n - delta_d,
a = 2 + delta_d - delta_p, b = 2 - delta_d + delta_f, s = a - b.
Quantum defects are measured spectroscopic inputs:
    delta(n) = delta0 + delta2/(n - delta0)^2.
Stretched d5/2 atoms are quantized along the interatomic axis.
Radial waves use atomic units; printed energies are in MHz or GHz.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import lpmv, eval_genlaguerre

DEFECTS = {
    "p1/2": (2.6548849, 0.2900), "p3/2": (2.6416737, 0.2950),
    "d3/2": (1.34809171, -0.60286), "d5/2": (1.34646572, -0.59600),
    "f5/2": (0.0165192, -0.085), "f7/2": (0.0165437, -0.086)}
MASS_NUMBER = 87
RYDBERG = (const.Rydberg * const.c * 1e-6
           / (1 + const.m_e / (MASS_NUMBER * const.atomic_mass)))  # MHz
HARTREE_GHZ = const.physical_constants["hartree-hertz relationship"][0] * 1e-9
BOHR_UM = const.physical_constants["Bohr radius"][0] * 1e6
C3_UNIT = HARTREE_GHZ * BOHR_UM**3  # GHz um^3 per atomic unit
MAIN = ("d5/2", "p3/2", "f7/2")


def defect(n, level, table=DEFECTS):
    d0, d2 = table[level]
    return d0 + d2 / (n - d0)**2


def nu_eff(n, level, table=DEFECTS):
    return n - defect(n, level, table)


def energy(n, level, table=DEFECTS):
    return -RYDBERG / nu_eff(n, level, table)**2


def pair_defect(n, k=2, channel=MAIN, table=DEFECTS):
    d, p, f = channel
    return (energy(n + k, p, table) + energy(n - k, f, table)
            - 2 * energy(n, d, table))


def offsets(n, k=2, channel=MAIN):
    d, p, f = channel
    dd = defect(n, d)
    return k + dd - defect(n + k, p), k - dd + defect(n - k, f)


# Dipole form against the full Coulomb energy of two neutral atoms
r1, r2 = np.array([0.7, -0.4, 0.5]), np.array([0.3, 0.8, -0.6])
sep = np.array([0.0, 0.0, 1000.0])
coulomb = (1 / np.linalg.norm(sep) + 1 / np.linalg.norm(sep + r2 - r1)
           - 1 / np.linalg.norm(sep - r1) - 1 / np.linalg.norm(sep + r2))
dipole_form = (r1[0]*r2[0] + r1[1]*r2[1] - 2*r1[2]*r2[2]) / 1000.0**3
assert abs(coulomb / dipole_form - 1) < 0.01

# Angular matrix elements by quadrature
cos_t, wt = np.polynomial.legendre.leggauss(16)
phi = np.arange(20) * 2 * np.pi / 20
C, P = np.meshgrid(cos_t, phi, indexing="ij")
S = np.sqrt(1 - C**2)
solid = wt[:, None] * (2 * np.pi / 20)
direction = np.array([S * np.cos(P), S * np.sin(P), C])


def harmonic(l, m):
    am = abs(m)
    norm = math.sqrt((2*l + 1) / (4*np.pi)
                     * math.factorial(l - am) / math.factorial(l + am))
    y = norm * lpmv(am, l, C) * np.exp(1j * am * P)
    return y if m >= 0 else (-1)**am * np.conj(y)


def vector_element(l, m):
    """Cartesian components of <l m | r/|r| | 2 2>."""
    dens = np.conj(harmonic(l, m)) * harmonic(2, 2) * solid
    return np.sum(direction * dens, axis=(1, 2))


def angular_pair(state1, state2):
    u, v = vector_element(*state1), vector_element(*state2)
    return u[0]*v[0] + u[1]*v[1] - 2*u[2]*v[2]


def strength(la, lb):
    return sum(abs(angular_pair((la, i), (lb, j)))**2
               for i in range(-la, la + 1) for j in range(-lb, lb + 1))


single = angular_pair((1, 1), (3, 3))
S_PF, S_FF = strength(1, 3), strength(3, 3)
ANGULAR = math.sqrt(12 / 35)
assert abs(abs(single) - 0.5 * math.sqrt(6/7) * math.sqrt(4/5)) < 1e-12
assert abs(math.sqrt(2) * abs(single) - ANGULAR) < 1e-12
assert abs(S_PF - abs(single)**2) < 1e-12  # only one sublevel pair couples
assert strength(1, 1) < 1e-20


# Coulomb waves on a square-root grid, integrated inward
def radial_waves(ls, nus, r_in=6.0, step=0.02):
    ls, nus = np.array(ls, float), np.array(nus, float)
    top = nus.max()
    x = np.arange(math.sqrt(r_in), math.sqrt(2 * top * (top + 15)), step)
    xc = x[:, None]
    g = (4*ls*(ls + 1) + 0.75) / xc**2 - 8 + 4 * xc**2 / nus**2
    w = 1 - step**2 * g / 12
    wave = np.zeros_like(g)
    wave[-2] = 1e-30
    for i in range(len(x) - 2, 0, -1):
        wave[i-1] = ((12 - 10*w[i])*wave[i] - w[i+1]*wave[i+1]) / w[i-1]
    weight = np.full(len(x), step)
    weight[[0, -1]] = step / 2
    wave /= np.sqrt(2 * np.sum(weight[:, None] * wave**2 * xc**2, axis=0))
    moments = 2 * wave.T @ ((weight * x**4)[:, None] * wave)
    return x, wave, moments


# Hydrogen check: 12d-14p from Laguerre functions on an ordinary grid
_, _, hyd = radial_waves([2, 1], [12, 14], r_in=0.3)
r = np.linspace(0, 1200, 60001)


def hydrogen_wave(n, l):
    z = 2 * r / n
    u = r * z**l * np.exp(-z/2) * eval_genlaguerre(n-l-1, 2*l+1, z)
    return u / np.sqrt(np.sum(u*u) * (r[1] - r[0]))


hyd_ref = np.sum(hydrogen_wave(12, 2) * r * hydrogen_wave(14, 1)) * (r[1]-r[0])
assert abs(abs(hyd[0, 1] / hyd_ref) - 1) < 1e-3

# All radial integrals needed for n = 42, 43, 44
labels = ([("d5/2", n) for n in (42, 43, 44)]
          + [("p3/2", n) for n in range(36, 51)]
          + [("f7/2", n) for n in range(36, 51)])
L_OF = {"p": 1, "d": 2, "f": 3}
xgrid, waves, moments = radial_waves([L_OF[q[0]] for q, _ in labels],
                                     [nu_eff(n, q) for q, n in labels])
index = {lab: i for i, lab in enumerate(labels)}


def radial(n, level, m):
    return abs(moments[index[("d5/2", n)], index[(level, m)]])


# Non-integer Coulomb wave against the Whittaker function
mp.mp.dps = 30
nu43 = nu_eff(43, "d5/2")
u43 = waves[:, index[("d5/2", 43)]] * np.sqrt(xgrid)
for target in (500, 1500, 2500):
    j = int(np.argmin(abs(xgrid**2 - target)))
    ref = (mp.whitw(nu43, 2.5, 2 * xgrid[j]**2 / nu43)
           / mp.sqrt(nu43**2 * mp.gamma(nu43 + 3) * mp.gamma(nu43 - 2)))
    assert abs(u43[j] - float(mp.re(ref))) < 3e-3 * np.max(abs(u43))

# Inner cutoff must not matter
_, _, inner = radial_waves(
    [2, 1, 3], [nu43, nu_eff(45, "p3/2"), nu_eff(41, "f7/2")], r_in=3.0)
cut_product = abs(inner[0, 1] * inner[0, 2])
main_product = radial(43, "p3/2", 45) * radial(43, "f7/2", 41)
cut_change = abs(cut_product / main_product - 1)
assert cut_change < 5e-3


def c3_value(n):
    return (ANGULAR * radial(n, "p3/2", n + 2) * radial(n, "f7/2", n - 2)
            * C3_UNIT)


def c6_background(n, width=6):
    """Second-order C6 from all other pf and ff pairs in a window."""
    total, span = 0.0, range(n - width, n + width + 1)
    base = 2 * energy(n, "d5/2")
    for m1 in span:
        for m2 in span:
            rf = radial(n, "f7/2", m2)
            if (m1, m2) != (n + 2, n - 2):
                gap = (energy(m1, "p3/2") + energy(m2, "f7/2") - base) / 1e3
                total += 2 * S_PF * (radial(n, "p3/2", m1)*rf*C3_UNIT)**2 / gap
            gap = (energy(m1, "f7/2") + energy(m2, "f7/2") - base) / 1e3
            total += S_FF * (radial(n, "f7/2", m1)*rf*C3_UNIT)**2 / gap
    return total


# Two-level formulas against diagonalization of dd, pf, fp
def shift(gap, v):
    return gap/2 - math.copysign(0.5, gap) * math.sqrt(gap**2 + 4*v**2)


def mixing_root(gap, v):
    return math.sqrt(1 + (2 * v / gap)**2)


def diagonalized(gap, v):
    c = v / math.sqrt(2)
    vals, vecs = np.linalg.eigh([[0, c, c], [c, gap, 0], [c, 0, gap]])
    j = int(np.argmax(vecs[0]**2))
    return vals[j], 1 - vecs[0, j]**2, vals


for gap in (-8.0, 5.0):
    for v in (0.3, 4.0, 60.0):
        e, frac, vals = diagonalized(gap, v)
        q = mixing_root(gap, v)
        assert abs(e - shift(gap, v)) < 1e-10
        assert abs(frac - (1 - 1/q) / 2) < 1e-10
        assert np.min(abs(vals - gap)) < 1e-10  # dark state
        h = 1e-4
        slope = (math.log(abs(diagonalized(gap, v*math.exp(-3*h))[0]))
                 - math.log(abs(diagonalized(gap, v*math.exp(3*h))[0]))) / (2*h)
        assert abs(slope + 3 * (1 + 1/q)) < 1e-5
    far, near = 0.01 * abs(gap), 1000 * abs(gap)
    assert abs(diagonalized(gap, far)[0] / (-far**2 / gap) - 1) < 2e-4
    close = -math.copysign(near, gap) + gap / 2
    assert abs(diagonalized(gap, near)[0] / close - 1) < 1e-6

# Resonance condition against roots of the unexpanded defect
for n in (30, 60):
    a, b = offsets(n)
    nu = nu_eff(n, "d5/2")
    approx = RYDBERG * (2*(a - b)/nu**3 - 3*(a*a + b*b)/nu**4)
    assert abs(approx / pair_defect(n) - 1) < 0.03
root = brentq(pair_defect, 20, 100)
a, b = offsets(43)
estimate = 3 * (a*a + b*b) / (2 * (a - b)) + defect(43, "d5/2")
assert abs(estimate - root) < 0.2
root_k1 = brentq(lambda n: pair_defect(n, 1), 8, 30)
root_k3 = brentq(lambda n: pair_defect(n, 3), 100, 400)
a3, b3 = offsets(250, 3)
estimate_k3 = 3 * (a3*a3 + b3*b3) / (2 * (a3 - b3)) + defect(250, "d5/2")
assert abs(estimate_k3 / root_k3 - 1) < 0.01
best = min(range(20, 101), key=lambda n: abs(pair_defect(n)))
assert best == round(root) == 43

# Sensitivity to the p quantum defect
changed = dict(DEFECTS)
changed["p3/2"] = (DEFECTS["p3/2"][0] + 1e-5, DEFECTS["p3/2"][1])
gap_change = pair_defect(43, table=changed) - pair_defect(43)
gap_formula = -2 * RYDBERG / nu_eff(45, "p3/2")**3 * 1e-5
assert abs(gap_change / gap_formula - 1) < 1e-3
changed["p3/2"] = (DEFECTS["p3/2"][0] + 1e-4, DEFECTS["p3/2"][1])
root_change = brentq(lambda n: pair_defect(n, table=changed), 20, 100) - root

gap43, c3_43 = pair_defect(43), c3_value(43)
c6_43, back43 = c3_43**2 / (gap43 / 1e3), c6_background(43)
assert abs(back43 / c6_43) < 0.25
assert abs(c6_background(43, 4) / back43 - 1) < 0.05
rc = (c3_43 * 1e3 / abs(gap43))**(1/3)

print(f"Rydberg frequency for mass number {MASS_NUMBER}: {RYDBERG:.6e} MHz")
print("Measured inputs: level, delta0, delta2 (dimensionless)")
for level, (d0, d2) in DEFECTS.items():
    print(f"  {level}  {d0:.8f}  {d2:.5f}")
print("Effective n: 43d5/2, 45p3/2, 41f7/2 = "
      f"{nu43:.5f}, {nu_eff(45, 'p3/2'):.5f}, {nu_eff(41, 'f7/2'):.5f}")
print(f"At n=43: a = {a:.5f}, b = {b:.5f}, s = {a-b:.5f}")
print(f"Crossing n for k=2: estimate {estimate:.3f}, numerical {root:.3f}")
print(f"Crossing n for k=1: {root_k1:.2f}; for k=3: {root_k3:.1f}")
print("Fine-structure channel, crossing n, best integer n, defect (MHz)")
for channel in (MAIN, ("d5/2", "p3/2", "f5/2"),
                ("d3/2", "p1/2", "f5/2"), ("d3/2", "p3/2", "f5/2")):
    cross = brentq(lambda n: pair_defect(n, 2, channel), 20, 100)
    nb = min(range(20, 101), key=lambda n: abs(pair_defect(n, 2, channel)))
    print(f"  {' '.join(channel)}  {cross:.3f}  {nb}  "
          f"{pair_defect(nb, 2, channel):.2f}")
print(f"Defect change for delta_p + 1e-5, n=43: {gap_change:.3f} MHz")
print(f"Crossing change for delta_p + 1e-4: {root_change:.3f} in n")
print(f"Radial integral 43d-45p: {radial(43, 'p3/2', 45):.1f} bohr")
print(f"Radial integral 43d-41f: {radial(43, 'f7/2', 41):.1f} bohr")
print(f"Relative change of their product, cutoff 6 to 3 bohr: {cut_change:.1e}")
print(f"Angular factor sqrt(12/35): {ANGULAR:.5f}")
print("n, defect (MHz), C3 (GHz um^3), two-level C6 (GHz um^6),"
      " background C6 (GHz um^6), Rc (um)")
for n in (42, 43, 44):
    gap, c3 = pair_defect(n), c3_value(n)
    print(f"  {n}  {gap:.2f}  {c3:.4f}  {c3**2/(gap/1e3):.2f}  "
          f"{c6_background(n):.2f}  {(c3*1e3/abs(gap))**(1/3):.3f}")
print(f"Background/two-level C6 at n=43: {back43/c6_43:.4f}")
print("n=43: R (um), exact two-level shift, -C6/R^6, C3 law (MHz),"
      " exponent, pf fraction, background shift (MHz)")
for dist in (3.0, 4.0, rc, 7.0, 10.0, 15.0):
    v = c3_43 * 1e3 / dist**3
    q = mixing_root(gap43, v)
    print(f"  {dist:.3f}  {shift(gap43, v):.4f}  {-c6_43*1e3/dist**6:.4f}  "
          f"{-math.copysign(v, gap43):.4f}  {-3*(1+1/q):.3f}  "
          f"{(1-1/q)/2:.4f}  {-back43*1e3/dist**6:.4f}")
print("all assertions hold")
```

Running it gives:

```
Rydberg frequency for mass number 87: 3.289821e+09 MHz
Measured inputs: level, delta0, delta2 (dimensionless)
  p1/2  2.65488490  0.29000
  p3/2  2.64167370  0.29500
  d3/2  1.34809171  -0.60286
  d5/2  1.34646572  -0.59600
  f5/2  0.01651920  -0.08500
  f7/2  0.01654370  -0.08600
Effective n: 43d5/2, 45p3/2, 41f7/2 = 41.65388, 42.35816, 40.98351
At n=43: a = 0.70428, b = 0.67037, s = 0.03391
Crossing n for k=2: estimate 43.162, numerical 43.108
Crossing n for k=1: 13.28; for k=3: 247.6
Fine-structure channel, crossing n, best integer n, defect (MHz)
  d5/2 p3/2 f7/2  43.108  43  -8.33
  d5/2 p3/2 f5/2  43.078  43  -6.05
  d3/2 p1/2 f5/2  58.430  58  -6.92
  d3/2 p3/2 f5/2  39.590  40  47.01
Defect change for delta_p + 1e-5, n=43: -0.866 MHz
Crossing change for delta_p + 1e-4: 0.112 in n
Radial integral 43d-45p: 1348.2 bohr
Radial integral 43d-41f: 1373.6 bohr
Relative change of their product, cutoff 6 to 3 bohr: 6.6e-05
Angular factor sqrt(12/35): 0.58554
n, defect (MHz), C3 (GHz um^3), two-level C6 (GHz um^6), background C6 (GHz um^6), Rc (um)
  42  -94.65  0.9573  -9.68  3.14  2.163
  43  -8.33  1.0572  -134.11  4.07  5.025
  44  62.88  1.1648  21.58  5.23  2.646
Background/two-level C6 at n=43: -0.0303
n=43: R (um), exact two-level shift, -C6/R^6, C3 law (MHz), exponent, pf fraction, background shift (MHz)
  3.000  35.2101  183.9616  39.1562  -3.317  0.4471  -5.5782
  4.000  12.8693  32.7412  16.5190  -3.734  0.3777  -0.9928
  5.025  5.1509  8.3344  8.3344  -4.342  0.2764  -0.2527
  7.000  1.0160  1.1399  3.0823  -5.412  0.0980  -0.0346
  10.000  0.1320  0.1341  1.0572  -5.908  0.0154  -0.0041
  15.000  0.0118  0.0118  0.3132  -5.992  0.0014  -0.0004
all assertions hold
```
